# Steady occupation of a vibration heated by bias in a nanojunction: test program

```python
# Bias heating of one harmonic mode (energy w = hbar*omega) damped only by electrons.
# Coupling M(b+b^+); A_a = G Gamma_a G^+; t_ab = Tr[M A_a M A_b]; t = sum t_ab; s = t_LR/t.
# Rate equation dn/dt = B(n+1) - A n  (B emission, A absorption, spin factor 2).
# Result under test (wide band): A - B = gamma_eh = omega t/pi for any bias eV and kT;
# at T=0, n = s(|eV|-w)/w above threshold, 0 below;
# at finite T, n = (1-2s) nB + s[F(eV-w)+F(-eV-w)]/w, with F(x) = x/(1-exp(-x/kT)).
# Independent side: golden rule with wave-matched scattering states on chain leads
# (hopping -T0), a diagonalized finite chain, and a numerical master equation.
# Energies in eV, times in ps, lengths in Angstrom.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, expm
from scipy.special import expit

HBAR = sc.hbar / sc.e * 1e12
KB = sc.k / sc.e
T0 = 4.0
XG, WG = np.polynomial.legendre.leggauss(300)
def close(a, b, rel): return abs(a - b) <= rel * abs(b)
def hop(gam): return np.sqrt(gam * T0 / 2)  # contact hopping for width gam at E=0
def F(x, kT): return kT if abs(x) < 1e-14 else x / -np.expm1(-x / kT)

def states(E, H, v, lead):
    # lead wave a e^{-ikj} + b e^{ikj}, j counted outward; device part, flux normalised
    N = len(H); k = np.arccos(-E / (2 * T0)); site = (0, N - 1)
    K = np.zeros((len(E), N + 2, N + 2), complex); r = np.zeros((len(E), N + 2, 1), complex)
    K[:, :N, :N] = E[:, None, None] * np.eye(N) - H
    for a in (0, 1):
        K[:, site[a], N + a] = v[a] * np.exp(1j * k)
        K[:, N + a, N + a] = T0
        K[:, N + a, site[a]] = -v[a]
    r[:, site[lead], 0] = -v[lead] * np.exp(-1j * k)
    r[:, N + lead, 0] = -T0
    return np.linalg.solve(K, r)[:, :N, 0] / np.sqrt(2 * T0 * np.sin(k))[:, None]

def rates(H, M, v, w, eV, kT=0.0):
    mu = (eV / 2, -eV / 2); out = []
    for shift in (w, -w):
        tot = 0.0
        for a in (0, 1):
            for b in (0, 1):
                lo, hi = mu[b] - shift, mu[a]
                if kT == 0 and hi <= lo: continue
                if kT > 0: lo, hi = min(lo, hi) - 30 * kT, max(lo, hi) + 30 * kT
                E = (hi + lo) / 2 + (hi - lo) / 2 * XG
                occ = 1.0 if kT == 0 else expit((mu[a] - E) / kT) * expit((E + shift - mu[b]) / kT)
                amp = np.einsum('ei,ij,ej->e', states(E + shift, H, v, b).conj(), M, states(E, H, v, a))
                tot += (hi - lo) / 2 * np.sum(WG * occ * abs(amp) ** 2)
        out.append(2 * (2 * np.pi / HBAR) * tot / (2 * np.pi) ** 2)
    return out
def n_full(*p):
    A, B = rates(*p); return B / (A - B)

def spectral(E, H, v):
    N = len(H); g = (E - 1j * np.sqrt(4 * T0**2 - E**2)) / (2 * T0**2); S = []
    for a, i in enumerate((0, N - 1)):
        m = np.zeros((N, N), complex); m[i, i] = v[a] ** 2 * g; S.append(m)
    G = np.linalg.inv(E * np.eye(N) - H - S[0] - S[1])
    return [G @ (1j * (m - m.conj().T)) @ G.conj().T for m in S]
def traces(H, M, v):
    A = spectral(0.0, H, v)
    return np.array([[np.trace(M @ x @ M @ y).real for y in A] for x in A])
def share(H, M, v):
    t = traces(H, M, v); return t[0, 1] / t.sum()

def generator(down, up, nmax=80):
    n = np.arange(nmax + 1.0)
    L = np.diag(up * n[1:], -1) + np.diag(down * n[1:], 1)
    return L - np.diag(L.sum(0)), n
def steady(down, up):
    L, n = generator(down, up); L[0] = 1.0
    return np.linalg.solve(L, np.eye(len(n))[0]), n

# example parameters
mass_u, w, dedx, gL, gR, V0, TK, gd = 30.0, 0.050, 1.0, 1.5, 0.5, 0.150, 100.0, 1.0
kT = KB * TK
h2m = sc.hbar**2 / (2 * mass_u * sc.atomic_mass) / sc.e * 1e20
x0 = np.sqrt(h2m / w); m0 = dedx * x0
H1, M1, v1 = np.zeros((1, 1)), np.array([[m0]]), (hop(gL), hop(gR))
t1 = traces(H1, M1, v1); s = t1[0, 1] / t1.sum(); gam = w / HBAR / np.pi * t1.sum()

# oscillator matrix elements on a grid
x = np.linspace(-12 * x0, 12 * x0, 2001); h = x[1] - x[0]
_, U = eigh_tridiagonal(2 * h2m / h**2 + w**2 * x**2 / (4 * h2m), np.full(2000, -h2m / h**2),
                        select='i', select_range=(0, 4))
for n in range(4): assert close((U[:, n + 1] @ (x * U[:, n])) ** 2, x0**2 * (n + 1), 1e-3)

# Fermi window integral by quadrature
def window(d):
    E = d / 2 + (abs(d) / 2 + 30 * kT) * XG
    return (abs(d) / 2 + 30 * kT) * np.sum(WG * expit((d - E) / kT) * expit(E / kT))
for d in (-0.08, -0.01, 0.0, 0.02, 0.15): assert close(window(d), F(d, kT), 1e-7)
for V in (0.0, 0.03, 0.2):
    assert close(window(V + w) + window(w - V) - window(V - w) - window(-V - w), 2 * w, 1e-7)

# spectral functions against scattering states; generic device in the wide-band regime
H2 = np.array([[0.3, -1.0], [-1.0, -0.2]]); v2 = (1.5, 1.0)
M2 = np.array([[0.03, 0.02], [0.02, -0.01]])
for a in (0, 1):
    d = states(np.array([0.37]), H2, v2, a)[0]
    assert np.allclose(np.outer(d, d.conj()), spectral(0.37, H2, v2)[a], atol=1e-12)
ws = 0.002
for V in (0.004, -0.006, 0.008):
    A, B = rates(H2, M2, v2, ws, V)
    assert close(A - B, ws / HBAR / np.pi * traces(H2, M2, v2).sum(), 0.02)
    assert close(B / (A - B), share(H2, M2, v2) * (abs(V) - ws) / ws, 0.02)
assert close(n_full(H1 + 0.7, M1, v1, ws, 3 * ws), 2 * gL * gR / (gL + gR) ** 2, 0.02)

# damping from a diagonalized finite chain, Gaussian delta of width sig
NL, sig, kTs = 6000, 0.008, 0.005
off = np.full(2 * NL, -T0); off[NL - 1], off[NL] = -v1[0], -v1[1]
ev, U = eigh_tridiagonal(np.zeros(2 * NL + 1), off, select='v', select_range=(-0.2, 0.2))
wt = U[NL] ** 2; f = expit(-ev / kTs)
dl = np.exp(-(ev[None] - ev[:, None] - w) ** 2 / (2 * sig**2)) / (sig * np.sqrt(2 * np.pi))
gam_box = 2 * 2 * np.pi / HBAR * m0**2 * np.sum(np.outer(wt, wt) * (f[:, None] - f[None]) * dl)
assert close(gam_box, gam, 5e-3)

# linear law, threshold, bias-independent damping; 2% covers the (window/Gamma)^2 term
table = []
for V in (0.075, 0.100, 0.150, 0.200):
    A, B = rates(H1, M1, v1, w, V); table.append((V, s * (V - w) / w, B / (A - B), A - B))
    assert close(B / (A - B), s * (V - w) / w, 0.02) and close(A - B, gam, 0.02)
slope_full = (table[1][2] - table[0][2]) / (table[1][0] - table[0][0])
assert close(slope_full, s / w, 0.02)
assert n_full(H1, M1, v1, w, 0.040, 5e-4) < 1e-8
assert close(n_full(H1, M1, v1, w, -0.060, 5e-4), s * 0.010 / w, 0.01)
n0 = s * (V0 - w) / w
e1, e2 = (n_full(H1, M1, v1, c * w, c * V0) / n0 - 1 for c in (1.0, 0.5))
assert 3.5 < e1 / e2 < 4.5

# finite temperature
nB = 1 / np.expm1(w / kT)
def n_T(V): return (1 - 2 * s) * nB + s * (F(V - w, kT) + F(-V - w, kT)) / w
assert close(n_full(H1, M1, v1, w, 0.0, kT), nB, 1e-6) and close(n_T(0.0), nB, 1e-12)
for V in (0.02, w, V0): assert close(n_full(H1, M1, v1, w, V, kT), n_T(V), 0.02)

# master equation with the full rates
A, B = rates(H1, M1, v1, w, V0); P, n = steady(A, B); nm = P @ n
assert close(nm, B / (A - B), 1e-9) and close(nm, n0, 0.02)
assert np.allclose(P[1:8] / P[:7], B / A, rtol=1e-7)
assert close(P @ n**2 - nm**2, nm * (nm + 1), 1e-8)
assert close(w / np.log(P[0] / P[1]), w / np.log(1 + 1 / nm), 1e-8)
L, n = generator(A, B)
assert close(expm(L / gam)[:, 0] @ n, nm * -np.expm1(-(A - B) / gam), 1e-8)
B0 = t1[0, 1] * (V0 - w) / (np.pi * HBAR); nd = B0 / (gam + gd)
Pd, n = steady(A + gd, B); assert close(Pd @ n, nd, 0.01) and close(B, B0, 0.01)

# equal damping, different slope; backscattering chain; bounds on s
vs = (hop(1.0), hop(1.0)); As, Bs = rates(H1, M1, vs, w, V0)
assert close(As - Bs, A - B, 1e-6) and close(Bs / (As - Bs), (V0 - w) / (4 * w), 0.02)
assert close(s, gL * gR / (gL + gR) ** 2, 1e-12)
Hc, Mc = np.array([[0, -T0], [-T0, 0.0]]), np.diag([m0, -m0])
nc = n_full(Hc, Mc, (T0, T0), w, V0); assert close(nc, (V0 - w) / (2 * w), 0.01)
rng = np.random.default_rng(1); si, sp = [], []
def herm():
    z = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)); return (z + z.conj().T) / 2
for _ in range(2000):
    Hr, Mr, vr = herm(), herm(), rng.uniform(0.5, 3, 2)
    si.append(share(Hr, Mr, vr)); sp.append(share(Hr, Mr @ Mr, vr))
assert min(si) >= 0 and 0.25 < max(si) <= 0.5 and max(sp) <= 0.25 + 1e-12

# breakdown: narrow donor and acceptor levels split by w
gn, hn, mn = 0.010, 0.002, 0.002
Hn = np.array([[w / 2, -hn], [-hn, -w / 2]]); Mn = np.array([[0, mn], [mn, 0]])
dn = [np.subtract(*rates(Hn, Mn, (hop(gn), hop(gn)), w, V)) for V in (0.0, V0)]
assert dn[0] > 0 > dn[1]

print(f"mass = {mass_u:.0f} u, hbar*omega = {w*1e3:.0f} meV, de/dx = {dedx:.1f} eV/A")
print(f"Gamma_L = {gL} eV, Gamma_R = {gR} eV, level at E_F, lead hopping = {T0} eV")
print(f"hbar = {HBAR*1e3:.5f} meV ps, omega = {w/HBAR:.3f} 1/ps")
print(f"x0 = {x0:.5f} A, M = {m0*1e3:.3f} meV")
A1 = spectral(0.0, H1, v1)
print(f"A_L = {A1[0][0,0].real:.4f} 1/eV, A_R = {A1[1][0,0].real:.4f} 1/eV")
print(f"t_LL = {t1[0,0]:.4e}, t_RR = {t1[1,1]:.4e}, t_LR = {t1[0,1]:.4e}, t = {t1.sum():.4e}")
print(f"gamma_eh = {gam:.5f} 1/ps, finite chain {gam_box:.5f} 1/ps")
print(f"lifetime = {1/gam:.3f} ps, gamma_eh/omega = {gam*HBAR/w:.3e}")
print(f"emission coefficient t_LR/(pi hbar) = {t1[0,1]/(np.pi*HBAR)*1e-3:.4e} 1/(ps meV)")
print(f"s = {s:.4f}, slope = {s/w*1e-3:.4e} 1/meV, full (75-100 meV) {slope_full*1e-3:.4e} 1/meV")
print(f"threshold voltage = {w*1e3:.0f} mV = {w/(sc.c*1e-6):.4e} statV")
for V, a, b, c in table:
    print(f"eV = {V*1e3:.0f} meV: n = {a:.5f}, full {b:.5f}, full A-B = {c:.5f} 1/ps")
print(f"at eV = {V0*1e3:.0f} meV, T = 0:")
print(f"  B = {B0:.5f} 1/ps, A = {B0+gam:.5f} 1/ps, B/A = {B0/(B0+gam):.4f}")
print(f"  full B = {B:.5f} 1/ps, full A = {A:.5f} 1/ps, master-equation n = {nm:.5f}")
print(f"  P_0 = {1/(1+n0):.4f}, variance = {n0*(n0+1):.4f}, n(t=lifetime) = {n0*(1-np.exp(-1)):.4f}")
print(f"  kT_eff = {w/np.log(1+1/n0)*1e3:.2f} meV, T_eff = {w/np.log(1+1/n0)/KB:.0f} K")
print(f"  wide-band error = {e1*100:.3f} %, with w and eV halved {e2*100:.3f} %")
print(f"  gamma_d = {gd:.1f} 1/ps: n = {nd:.5f}, slope = {nd/(V0-w)*1e-3:.4e} 1/meV")
print(f"  symmetric 1+1 eV: s = {share(H1,M1,vs):.4f}, full n = {Bs/(As-Bs):.4f}, A-B = {As-Bs:.5f} 1/ps")
print(f"  backscattering chain: s = {share(Hc,Mc,(T0,T0)):.4f}, full n = {nc:.4f}")
print(f"T = {TK:.0f} K: kT = {kT*1e3:.3f} meV, n_B = {nB:.5f}")
for V in (w, V0):
    print(f"  eV = {V*1e3:.0f} meV: n = {n_T(V):.5f}, full {n_full(H1,M1,v1,w,V,kT):.5f}")
print(f"random devices: max s = {max(si):.4f}, semidefinite M max s = {max(sp):.4f}")
print(f"dimer: levels +-{w*500:.0f} meV, widths {gn*1e3:.0f} meV, hop {hn*1e3:.0f} meV, M {mn*1e3:.0f} meV")
print(f"  A-B = {dn[0]:.4f} 1/ps at 0 meV, {dn[1]:.4f} 1/ps at {V0*1e3:.0f} meV")
print("checks complete")
```

Output:

```
mass = 30 u, hbar*omega = 50 meV, de/dx = 1.0 eV/A
Gamma_L = 1.5 eV, Gamma_R = 0.5 eV, level at E_F, lead hopping = 4.0 eV
hbar = 0.65821 meV ps, omega = 75.963 1/ps
x0 = 0.03733 A, M = 37.328 meV
A_L = 1.5000 1/eV, A_R = 0.5000 1/eV
t_LL = 3.1351e-03, t_RR = 3.4835e-04, t_LR = 1.0450e-03, t = 5.5735e-03
gamma_eh = 0.13477 1/ps, finite chain 0.13457 1/ps
lifetime = 7.420 ps, gamma_eh/omega = 1.774e-03
emission coefficient t_LR/(pi hbar) = 5.0538e-04 1/(ps meV)
s = 0.1875, slope = 3.7500e-03 1/meV, full (75-100 meV) 3.7695e-03 1/meV
threshold voltage = 50 mV = 1.6678e-04 statV
eV = 75 meV: n = 0.09375, full 0.09397, full A-B = 0.13431 1/ps
eV = 100 meV: n = 0.18750, full 0.18821, full A-B = 0.13409 1/ps
eV = 150 meV: n = 0.37500, full 0.37784, full A-B = 0.13346 1/ps
eV = 200 meV: n = 0.56250, full 0.56960, full A-B = 0.13259 1/ps
at eV = 150 meV, T = 0:
  B = 0.05054 1/ps, A = 0.18531 1/ps, B/A = 0.2727
  full B = 0.05043 1/ps, full A = 0.18389 1/ps, master-equation n = 0.37784
  P_0 = 0.7273, variance = 0.5156, n(t=lifetime) = 0.2370
  kT_eff = 38.48 meV, T_eff = 447 K
  wide-band error = 0.757 %, with w and eV halved 0.189 %
  gamma_d = 1.0 1/ps: n = 0.04454, slope = 4.4536e-04 1/meV
  symmetric 1+1 eV: s = 0.2500, full n = 0.5038, A-B = 0.13346 1/ps
  backscattering chain: s = 0.5000, full n = 1.0000
T = 100 K: kT = 8.617 meV, n_B = 0.00303
  eV = 50 meV: n = 0.03421, full 0.03425
  eV = 150 meV: n = 0.37690, full 0.37973
random devices: max s = 0.5000, semidefinite M max s = 0.2486
dimer: levels +-25 meV, widths 10 meV, hop 2 meV, M 2 meV
  A-B = 2.4106 1/ps at 0 meV, -2.3832 1/ps at 150 meV
checks complete
```
